# Why less metal can give larger but slower dichalcogenide domains: test program

```python
"""Metal-limited growth of a two-dimensional layer: domain density and speed.

Result under test, for a fixed critical cluster size i, weak desorption,
identical cells around the domains and freely absorbing domain edges:
  N^(i+2) = (i+2) kappa (F/D)^i S(theta) / (a (4 pi)^(i+1))
  t = -ln(1-theta) / (a F)
so at equal coverage less supply gives fewer, larger domains, but later,
unless i is zero, when it only costs time.
F: metal arrivals per area and time; D: adatom diffusivity; a: area per metal
atom in the layer; N: nuclei per area; theta: coverage; n: adatoms per bare
area; kappa: nucleation coefficient in the local rate kappa D n^(i+1).
S(theta) is an integral over the adatom profile around a domain.
Lengths are in nm, times in s, energies in eV unless a label says otherwise.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights


def profile_moment(theta, power):
    """Integral of g^power over x from theta to 1, g = ln(x/theta)-x+theta."""
    span = -math.log(theta)
    x = theta * np.exp(span * nodes)
    g = span * nodes - x + theta
    return float(np.sum(weights * g**power * x) * span)


def nucleation_integral(theta, i):
    def integrand(y):
        u = math.exp(-y)
        return profile_moment(u, i + 1) * u / (1 - u)
    return quad(integrand, -math.log(theta), 50, limit=200)[0]


# ---- Test 1: adatom profile against a finite-volume diffusion solution ----
def finite_volume_moments(theta, powers, cells=4000):
    """Cell radius 1 and F/D = 1; absorbing domain edge, closed outer edge."""
    inner = math.sqrt(theta)
    dr = (1 - inner) / cells
    faces = inner + dr * np.arange(cells + 1)
    r = 0.5 * (faces[1:] + faces[:-1])
    link = faces / dr
    link[0] *= 2
    link[-1] = 0
    band = np.zeros((3, cells))
    band[0, 1:] = -link[1:-1]
    band[1] = link[:-1] + link[1:]
    band[2, :-1] = -link[1:-1]
    n = solve_banded((1, 1), band, r * dr)
    return [float(np.sum(n**p * 2 * r * dr)) for p in powers]


profile_error = 0.0
for theta_test in (0.02, 0.1, 0.5):
    for p, value in zip((1, 4), finite_volume_moments(theta_test, (1, 4))):
        predicted = profile_moment(theta_test, p) / 4**p
        profile_error = max(profile_error, abs(value / predicted - 1))
assert profile_error < 2e-3  # second-order grid error

# ---- Example parameters: round, rough values for disulfide growth ----
temperature = 1050.0
kT = const.k * temperature / const.e
area_atom = 0.09
diffusivity = 1e9
critical = 3
binding = 0.5
attach_number = 5.0
kappa = attach_number * area_atom**(critical - 1) * math.exp(binding / kT)
attempt_rate = 1e13
desorption_energy = 2.6
residence = math.exp(desorption_energy / kT) / attempt_rate
flux_high = 0.05
cut = 4.0
flux_low = flux_high / cut
half = 0.5


def domain_density(flux, theta):
    i = critical
    value = ((i + 2) * kappa * (flux / diffusivity)**i
             * nucleation_integral(theta, i)
             / (area_atom * (4 * math.pi)**(i + 1)))
    return value**(1 / (i + 2))


def growth_time(flux, theta):
    return -math.log(1 - theta) / (area_atom * flux)


def capture_number(theta):
    return 4 * math.pi * (1 - theta)**2 / profile_moment(theta, 1)


# ---- Test 2: time-dependent rates with adatom storage and desorption ----
def rates(t, state, flux):
    adatoms, nuclei, theta = state
    theta = min(max(theta, 1e-12), 0.99)
    bare = 1 - theta
    n = max(adatoms, 0.0) / bare
    m1 = profile_moment(theta, 1) / bare
    mp = profile_moment(theta, critical + 1) / bare
    nucleation = (kappa * diffusivity * bare * n**(critical + 1)
                  * mp / m1**(critical + 1))
    capture = capture_number(theta) * diffusivity * n * nuclei
    used = capture + (critical + 1) * nucleation
    return [flux * bare - adatoms / residence - used,
            nucleation, area_atom * used]


def reach_tenth(t, state, flux):
    return state[2] - 0.1


def reach_half(t, state, flux):
    return state[2] - half


reach_half.terminal = True


def integrate(flux):
    run = solve_ivp(rates, (0, 3 * growth_time(flux, half)),
                    [0.0, 0.0, 1e-10], method="Radau", args=(flux,),
                    events=(reach_tenth, reach_half), rtol=1e-6,
                    atol=[1e-13, 1e-14, 1e-12])
    assert run.success and len(run.t_events[1]) == 1
    tenth = run.y_events[0][0]
    return (run.t_events[1][0], run.y_events[1][0][1],
            tenth[0], rates(0, tenth, flux))


time_high, dense_high, adatom_high, rate_high = integrate(flux_high)
time_low, dense_low, adatom_low, rate_low = integrate(flux_low)
N_high, N_low = domain_density(flux_high, half), domain_density(flux_low, half)
t_high, t_low = growth_time(flux_high, half), growth_time(flux_low, half)
# The formula omits the first transient and desorption, of order a per cent.
assert abs(dense_high / N_high - 1) < 0.05
assert abs(dense_low / N_low - 1) < 0.05
assert abs(time_high / t_high - 1) < 0.01
assert abs(time_low / t_low - 1) < 0.01
exponent_ode = math.log(dense_high / dense_low) / math.log(cut)
assert abs(exponent_ode - critical / (critical + 2)) < 0.03
adatom_ratio = adatom_high / adatom_low
nucleation_ratio = rate_high[1] / rate_low[1]
capture_ratio = rate_high[2] / rate_low[2]
adatom_law = cut**(2 / (critical + 2))
nucleation_law = cut**(2 * (critical + 1) / (critical + 2))
assert abs(adatom_ratio / adatom_law - 1) < 0.03
assert abs(nucleation_ratio / nucleation_law - 1) < 0.06
assert abs(capture_ratio / cut - 1) < 0.02

# ---- Test 3: lattice random walks, without cells or a mean density ----
side = 256
sites = side * side
mask = side - 1
neighbours = [(((s // side + 1) & mask) * side + s % side,
               ((s // side - 1) & mask) * side + s % side,
               s // side * side + ((s + 1) & mask),
               s // side * side + ((s - 1) & mask)) for s in range(sites)]
offsets = sorted(((x, y) for x in range(-45, 46) for y in range(-45, 46)),
                 key=lambda v: v[0]**2 + v[1]**2)
lattice_coverage = 0.15
freeze_chance = 3e-4


def walk_growth(hop_ratio, pair_nucleation, seed):
    """hop_ratio: hop rate of an adatom / arrival rate at a site.
    Pairs form nuclei (i=1), or single atoms freeze at random (i=0)."""
    rand = random.Random(seed).random
    owner, where = [0] * sites, [-1] * sites
    positions, centres, pointers = [], [None], [0]
    covered, arrivals = 0, 0

    def remove(k):
        where[positions[k]] = -1
        last = positions.pop()
        if k < len(positions):
            positions[k] = last
            where[last] = k

    def enlarge(label):
        cx, cy = centres[label]
        while True:
            dx, dy = offsets[pointers[label]]
            pointers[label] += 1
            s = ((cx + dx) & mask) * side + ((cy + dy) & mask)
            if not owner[s]:
                owner[s] = label
                return

    def nucleate(s, atoms):
        centres.append((s // side, s % side))
        pointers.append(0)
        for _ in range(atoms):
            enlarge(len(centres) - 1)

    while covered < lattice_coverage * sites:
        draw = rand() * (sites + hop_ratio * len(positions))
        if draw < sites:
            arrivals += 1
            s = int(draw)
            if owner[s]:
                continue  # metal on top of a domain re-evaporates
            if pair_nucleation and where[s] >= 0:
                remove(where[s])
                nucleate(s, 2)
                covered += 2
                continue
            where[s] = len(positions)
            positions.append(s)
            continue
        k = min(int((draw - sites) / hop_ratio), len(positions) - 1)
        old = positions[k]
        new = old if owner[old] else neighbours[old][int(4 * rand())]
        if owner[new]:
            remove(k)
            enlarge(owner[new])
            covered += 1
        elif pair_nucleation and where[new] >= 0:
            other = where[new]
            remove(max(k, other))
            remove(min(k, other))
            nucleate(new, 2)
            covered += 2
        elif not pair_nucleation and rand() < freeze_chance:
            remove(k)
            nucleate(new, 1)
            covered += 1
        else:
            where[old] = -1
            where[new] = k
            positions[k] = new
    return len(centres) - 1, arrivals / sites


ratio_fast, ratio_slow = 4e4, 1.6e6
pair_fast, dose_fast = walk_growth(ratio_fast, True, 11)
pair_slow, dose_slow = walk_growth(ratio_slow, True, 12)
single_fast, _ = walk_growth(ratio_fast, False, 13)
single_slow, _ = walk_growth(ratio_slow, False, 14)
log_range = math.log(ratio_slow / ratio_fast)
exponent_pair = math.log(pair_fast / pair_slow) / log_range
exponent_single = math.log(single_fast / single_slow) / log_range
# Tolerances cover counting noise and the small size of the lattice domains.
assert abs(exponent_pair - 1 / 3) < 0.06
assert abs(exponent_single) < 0.05
dose_law = -math.log(1 - lattice_coverage)
assert abs(dose_fast / dose_law - 1) < 0.06
assert abs(dose_slow / dose_law - 1) < 0.06

# ---- Equal coverage and equal time ----
area_high, area_low = half / N_high, half / N_low
assert area_low > area_high and t_low > t_high
theta_same = 1 - math.exp(-area_atom * flux_low * t_high)
area_same = theta_same / domain_density(flux_low, theta_same)
for fraction in (0.1, 0.3, 1.0):
    th = 1 - math.exp(-area_atom * flux_high * t_high * fraction)
    tl = 1 - math.exp(-area_atom * flux_low * t_high * fraction)
    assert (tl / domain_density(flux_low, tl)
            < th / domain_density(flux_high, th))
theta_cross = brentq(
    lambda th: th / domain_density(flux_low, th) - area_high, 0.05, half)
time_cross = growth_time(flux_low, theta_cross)
early_fraction = domain_density(flux_high, 0.05) / N_high


def diameter_um(area):
    return 2 * math.sqrt(area / math.pi) / 1000


# ---- Size of neglected effects ----
def desorbed_share(flux, theta):
    capture_rate = (capture_number(theta) * diffusivity
                    * domain_density(flux, theta) / (1 - theta))
    return 1 / (1 + capture_rate * residence)


edge_barrier, hop_length = 0.2, 0.3


def edge_share(flux, theta):
    """Adatom density held up at the edge / mean adatom density.
    It is larger at the much lower coverages where most domains are founded."""
    radius = math.sqrt(theta / (math.pi * domain_density(flux, theta)))
    return (capture_number(theta) * hop_length * math.exp(edge_barrier / kT)
            / (2 * math.pi * radius))


edge_effect = max(edge_share(f, th) for f in (flux_high, flux_low)
                  for th in (0.01, half))
isolated = math.exp(4 * math.log(1 - half))  # equal discs, random centres
sulfur_torr = 0.1
mass_S2 = 2 * 32.06 * const.atomic_mass
sulfur_atoms = (2 * sulfur_torr * const.torr
                / math.sqrt(2 * math.pi * mass_S2 * const.k * temperature)
                * 1e-18)
sulfur_chance = 2 * flux_high / sulfur_atoms
assert desorbed_share(flux_low, 0.01) < 0.05 and edge_effect < 0.2
assert sulfur_chance < 1e-3

print(f"Temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Area per metal atom: {area_atom:.2f} nm^2")
print(f"Adatom diffusivity: {diffusivity:.1e} nm^2/s")
print(f"Critical size i: {critical}; its binding: {binding:.1f} eV")
print(f"Attachment number of critical cluster: {attach_number:.0f}")
print(f"Nucleation coefficient kappa: {kappa:.2f} nm^4")
print(f"Metal arrival, high: {flux_high:.4f} nm^-2 s^-1")
print(f"Metal arrival, low: {flux_low:.4f} nm^-2 s^-1")
print(f"Integral S at half coverage: {nucleation_integral(half, 3):.3f}")
print(f"Nuclei at half coverage, high: {N_high*1e6:.4f} um^-2")
print(f"Nuclei at half coverage, low: {N_low*1e6:.4f} um^-2")
print(f"Mean domain area, high: {area_high/1e6:.3f} um^2")
print(f"Mean domain area, low: {area_low/1e6:.3f} um^2")
print(f"Area gain low/high: {area_low/area_high:.3f}")
print(f"Equivalent diameter, high: {diameter_um(area_high):.3f} um")
print(f"Equivalent diameter, low: {diameter_um(area_low):.3f} um")
print(f"Time to half coverage, high: {t_high:.1f} s")
print(f"Time to half coverage, low: {t_low:.1f} s")
print(f"Low-supply coverage at {t_high:.1f} s: {theta_same:.4f}")
print(f"Low-supply domain area at that time: {area_same/1e6:.3f} um^2")
print(f"Low supply matches high-supply half-coverage area at: {time_cross:.1f} s")
print(f"Low-supply coverage at the match: {theta_cross:.4f}")
print(f"High supply, N(theta=0.05)/N(0.5): {early_fraction:.3f}")
print(f"Fixed N, nucleation cut: {cut**(critical+1):.0f}-fold")
print(f"Fixed N, capture cut: {cut:.0f}-fold")
print("Time-dependent rates, high/low ratios at coverage 0.1:")
print(f"  adatoms: {adatom_ratio:.3f} (law {adatom_law:.3f})")
print(f"  nucleation: {nucleation_ratio:.3f} (law {nucleation_law:.3f})")
print(f"  coverage rate: {capture_ratio:.3f} (law {cut:.3f})")
print(f"Time-dependent N / formula, high: {dense_high/N_high:.4f}")
print(f"Time-dependent N / formula, low: {dense_low/N_low:.4f}")
print(f"Time-dependent half time / formula, low: {time_low/t_low:.5f}")
print(f"Flux exponent of N from these rates: {exponent_ode:.4f}")
print(f"Largest profile moment error: {profile_error:.1e}")
print(f"Lattice: {side} x {side} sites, coverage {lattice_coverage:.2f}")
print(f"Lattice hop/arrival ratios: {ratio_fast:.1e}, {ratio_slow:.1e}")
print(f"Pair nuclei (i=1), high and low: {pair_fast}, {pair_slow}")
print(f"Flux exponent for i=1: {exponent_pair:.3f} (law {1/3:.3f})")
print(f"Single-atom nuclei (i=0): {single_fast}, {single_slow}")
print(f"Flux exponent for i=0: {exponent_single:.3f} (law 0)")
print(f"Lattice dose per site: {dose_fast:.4f}, {dose_slow:.4f}")
print(f"Dose law -ln(1-theta): {dose_law:.4f}")
print(f"Desorption energy: {desorption_energy:.1f} eV")
print(f"Attempt rate: {attempt_rate:.0e} s^-1")
print(f"Adatom residence time: {residence:.3f} s")
print(f"Desorbed share at coverage 0.01, high: "
      f"{100*desorbed_share(flux_high, 0.01):.3f} %")
print(f"Desorbed share at coverage 0.01, low: "
      f"{100*desorbed_share(flux_low, 0.01):.3f} %")
print(f"Edge barrier: {edge_barrier:.1f} eV; hop: {hop_length:.1f} nm")
print(f"Edge/mean adatom density, after most founding: {100*edge_effect:.2f} %")
print(f"Random equal discs touching none at half: {100*isolated:.2f} %")
print(f"S2 pressure: {sulfur_torr:.1f} Torr")
print(f"Sulfur atom arrival: {sulfur_atoms:.2e} nm^-2 s^-1")
print(f"Needed reaction chance per S atom, whole-surface mean: {sulfur_chance:.1e}")
print("success")
```

It prints:

```
Temperature: 1050 K; kT: 0.0905 eV
Area per metal atom: 0.09 nm^2
Adatom diffusivity: 1.0e+09 nm^2/s
Critical size i: 3; its binding: 0.5 eV
Attachment number of critical cluster: 5
Nucleation coefficient kappa: 10.17 nm^4
Metal arrival, high: 0.0500 nm^-2 s^-1
Metal arrival, low: 0.0125 nm^-2 s^-1
Integral S at half coverage: 6.553
Nuclei at half coverage, high: 0.4505 um^-2
Nuclei at half coverage, low: 0.1961 um^-2
Mean domain area, high: 1.110 um^2
Mean domain area, low: 2.550 um^2
Area gain low/high: 2.297
Equivalent diameter, high: 1.189 um
Equivalent diameter, low: 1.802 um
Time to half coverage, high: 154.0 s
Time to half coverage, low: 616.1 s
Low-supply coverage at 154.0 s: 0.1591
Low-supply domain area at that time: 0.812 um^2
Low supply matches high-supply half-coverage area at: 218.1 s
Low-supply coverage at the match: 0.2176
High supply, N(theta=0.05)/N(0.5): 0.989
Fixed N, nucleation cut: 256-fold
Fixed N, capture cut: 4-fold
Time-dependent rates, high/low ratios at coverage 0.1:
  adatoms: 1.727 (law 1.741)
  nucleation: 8.889 (law 9.190)
  coverage rate: 4.003 (law 4.000)
Time-dependent N / formula, high: 1.0206
Time-dependent N / formula, low: 1.0114
Time-dependent half time / formula, low: 1.00087
Flux exponent of N from these rates: 0.6065
Largest profile moment error: 5.9e-07
Lattice: 256 x 256 sites, coverage 0.15
Lattice hop/arrival ratios: 4.0e+04, 1.6e+06
Pair nuclei (i=1), high and low: 990, 307
Flux exponent for i=1: 0.317 (law 0.333)
Single-atom nuclei (i=0): 580, 616
Flux exponent for i=0: -0.016 (law 0)
Lattice dose per site: 0.1631, 0.1621
Dose law -ln(1-theta): 0.1625
Desorption energy: 2.6 eV
Attempt rate: 1e+13 s^-1
Adatom residence time: 0.302 s
Desorbed share at coverage 0.01, high: 0.197 %
Desorbed share at coverage 0.01, low: 0.451 %
Edge barrier: 0.2 eV; hop: 0.3 nm
Edge/mean adatom density, after most founding: 3.38 %
Random equal discs touching none at half: 6.25 %
S2 pressure: 0.1 Torr
Sulfur atom arrival: 2.71e+05 nm^-2 s^-1
Needed reaction chance per S atom, whole-surface mean: 3.7e-07
success
```
